# From the Gilbert equation to the Landau-Lifshitz form for a macrospin: a numerical check

```python
"""
Result under test: for a unit vector m, the Gilbert equation
    dm/dt = -gamma m x B + alpha m x dm/dt
is equivalent to the Landau-Lifshitz form
    dm/dt = -gamma/(1+alpha^2) [ m x B + alpha m x (m x B) ].
m: magnetization direction; B = mu0*H_eff in tesla; alpha: damping constant;
gamma = g*mu_B/hbar > 0, here in rad/(ns T); times in ns.
The Gilbert side is always obtained by solving its implicit linear system
for dm/dt, never from the Landau-Lifshitz formula.
Example: perpendicular free layer, anisotropy field Bk, opposing field Ba.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import jnp_zeros

MU_B = const.physical_constants["Bohr magneton"][0]
G_FREE = abs(const.physical_constants["electron g factor"][0])


def gyro(g):
    return g * MU_B / const.hbar * 1e-9


GAMMA = gyro(G_FREE)


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def solve_implicit(m, torque, alpha):
    """Solve v - alpha m x v = torque for v."""
    x, y, z = alpha * m
    matrix = np.array([[1.0, z, -y], [-z, 1.0, x], [y, -x, 1.0]])
    return np.linalg.solve(matrix, torque)


def gilbert_rate(m, B, alpha):
    return solve_implicit(m, -GAMMA * cross(m, B), alpha)


def undivided_rate(m, B, alpha):
    """Landau-Lifshitz form with the divisor 1+alpha^2 left out."""
    t = cross(m, B)
    return -GAMMA * (t + alpha * cross(m, t))


# ---- symbolic proof, modulo |m|^2 = 1 ----
al, ga = sp.symbols("alpha gamma", positive=True)
m1, m2, m3, b1, b2, b3 = sp.symbols("m1 m2 m3 b1 b2 b3", real=True)
ms, bs = sp.Matrix([m1, m2, m3]), sp.Matrix([b1, b2, b3])
unit = m1**2 + m2**2 + m3**2 - 1
mxb = ms.cross(bs)
scaled_v = -ga * (mxb + al * ms.cross(mxb))      # (1+alpha^2) dm/dt
residual = scaled_v - al * ms.cross(scaled_v) + (1 + al**2) * ga * mxb
for component in residual:
    assert sp.expand(sp.rem(sp.expand(component), unit, m3)) == 0
skew = sp.Matrix([[0, -m3, m2], [m3, 0, -m1], [-m2, m1, 0]])
det = sp.expand((sp.eye(3) - al * skew).det())
assert sp.expand(sp.rem(det, unit, m3) - 1 - al**2) == 0

# ---- random vectors: both coefficients, extra torque, speed, energy loss ----
rng = np.random.default_rng(4)
worst = 0.0
for alpha in (0.01, 0.3, 1.0, 3.0):
    for _ in range(50):
        m = rng.normal(size=3)
        m /= np.linalg.norm(m)
        B = rng.normal(size=3)
        v = gilbert_rate(m, B, alpha)
        t1, t2 = cross(m, B), cross(m, cross(m, B))
        # measured coefficients: projections on two orthogonal directions
        c_prec = -(v @ t1) / (t1 @ t1) / GAMMA
        c_relax = -(v @ t2) / (t2 @ t2) / GAMMA
        worst = max(worst, abs(c_prec - 1/(1 + alpha**2)),
                    abs(c_relax - alpha/(1 + alpha**2)))
        assert abs(v @ m) < 1e-10 * GAMMA
        speed = GAMMA * np.linalg.norm(t1) / np.sqrt(1 + alpha**2)
        assert np.isclose(np.linalg.norm(v), speed, rtol=1e-10)
        assert np.isclose(B @ v, alpha * (v @ v) / GAMMA,
                          rtol=1e-8, atol=1e-9)
        tau = cross(m, rng.normal(size=3))
        v_tau = solve_implicit(m, tau, alpha)
        assert np.allclose(v_tau, (tau + alpha*cross(m, tau))/(1 + alpha**2),
                           atol=1e-11)
assert worst < 1e-11


def integrate(rate, field, alpha, m0, t_end, event=None):
    return solve_ivp(lambda t, m: rate(m, field(m), alpha), (0, t_end), m0,
                     method="DOP853", rtol=1e-9, atol=1e-11,
                     max_step=0.01, events=event)


# ---- constant field: closed solution against the Gilbert trajectory ----
a_c, B_c, t_c, th_c = 0.3, 0.3, 0.06, 2.0
run = integrate(gilbert_rate, lambda m: np.array([0, 0, B_c]), a_c,
                np.array([np.sin(th_c), 0, np.cos(th_c)]), t_c)
mx, my, mz = run.y[:, -1]
decay = np.exp(-a_c * GAMMA * B_c * t_c / (1 + a_c**2))
assert np.isclose(np.tan(np.arccos(mz)/2), np.tan(th_c/2)*decay, rtol=1e-6)
phase = GAMMA * B_c * t_c / (1 + a_c**2)
assert abs(np.exp(1j*phase) - (mx + 1j*my)/np.hypot(mx, my)) < 1e-6

# ---- example parameters (rough typical values) ----
diameter, thickness = 30e-9, 1.5e-9              # m
Ms, A_ex, temperature = 1.0e6, 15e-12, 300.0     # A/m, J/m, K
Bk, Ba, alpha0 = 0.300, 0.500, 0.01              # T, T, -
start, end = np.radians(10.0), np.radians(170.0)


def layer_field(m):
    return np.array([0.0, 0.0, Bk * m[2] - Ba])


# ---- same path, different clock, in a field without axial symmetry ----
def tilted_field(m):
    return np.array([0.1, 0.05 * m[1], Bk * m[2] - Ba])


m_start = np.array([np.sin(start), 0.0, np.cos(start)])
a_p, t_p = 0.5, 0.04
fast = integrate(undivided_rate, tilted_field, a_p, m_start, t_p).y[:, -1]
slow = integrate(gilbert_rate, tilted_field, a_p, m_start,
                 t_p * (1 + a_p**2)).y[:, -1]
same = integrate(gilbert_rate, tilted_field, a_p, m_start, t_p).y[:, -1]
assert np.allclose(fast, slow, atol=1e-6)
assert np.linalg.norm(fast - same) > 0.01


# ---- reversal time: trajectory, quadrature and closed form ----
def reversal(rate, alpha):
    def reached(t, m):
        return m[2] - np.cos(end)
    reached.terminal, reached.direction = True, -1
    sol = integrate(rate, layer_field, alpha, m_start, 50.0, reached)
    assert sol.status == 1
    phi = np.unwrap(np.arctan2(sol.y[1], sol.y[0]))
    return sol.t[-1], (phi[-1] - phi[0]) / (2*np.pi)


def closed_integral(Ba_, th0):
    def F(u):
        return (-np.log(1 - u) / (2*(Ba_ - Bk))
                + np.log(1 + u) / (2*(Ba_ + Bk))
                + Bk * np.log(Ba_ - Bk*u) / (Ba_**2 - Bk**2))
    return F(np.cos(th0)) - F(np.cos(end))


def closed_time(alpha, Ba_=Ba, th0=start, gamma=GAMMA):
    return (1 + alpha**2) / (alpha * gamma) * closed_integral(Ba_, th0)


numeric_integral = quad(lambda u: 1/((1 - u*u)*(Ba - Bk*u)),
                        np.cos(end), np.cos(start), epsabs=1e-11)[0]
assert np.isclose(numeric_integral, closed_integral(Ba, start), rtol=1e-8)

table = []
for alpha in (alpha0, 0.1, 0.5, 0.8, 1.0, 1.25, 2.0):
    t_g, turns = reversal(gilbert_rate, alpha)
    assert np.isclose(t_g, closed_time(alpha), rtol=1e-6)
    turns_formula = -np.log(np.tan(end/2)/np.tan(start/2))/(2*np.pi*alpha)
    assert np.isclose(turns, turns_formula, rtol=1e-5)
    table.append((alpha, t_g, turns))
times = {row[0]: row[1] for row in table}
assert min(times, key=times.get) == 1.0
assert np.isclose(times[0.8], times[1.25], rtol=1e-6)
t_ref = times[alpha0]
t_undiv, turns_undiv = reversal(undivided_rate, alpha0)
assert np.isclose(t_ref / t_undiv - 1, alpha0**2, rtol=0.02)
assert np.isclose(turns_undiv, table[0][2], rtol=1e-6)
t_undiv_one, _ = reversal(undivided_rate, 1.0)
assert np.isclose(times[1.0] / t_undiv_one, 2.0, rtol=1e-6)

# ---- size of neglected effects ----
volume = np.pi/4 * diameter**2 * thickness
kT = const.k * temperature
moment = Ms * volume
barrier = 0.5 * moment * Bk / kT
grid = np.linspace(0, np.pi/2, 20001)
weight = np.sin(grid) * np.exp(-barrier * np.sin(grid)**2)
# only the well around theta = 0: stop at the barrier top
cumulative = cumulative_trapezoid(weight, grid, initial=0)
cumulative /= cumulative[-1]
th_low, th_mid, th_high = np.interp([0.1, 0.5, 0.9], cumulative, grid)


def energy(th):
    return moment * (-0.5*Bk*np.cos(th)**2 + Ba*np.cos(th))


noise_angle = brentq(lambda th: energy(0) - energy(th) - kT, 1e-4, 1.0)

# first non-uniform disc mode: Bessel zero checked by finite differences
zero = jnp_zeros(1, 1)[0]
n = 300
h = 1.0 / n
r = (np.arange(n) + 0.5) * h
face = np.arange(1, n) * h
lap = np.diag(1 / r**2)
i = np.arange(n - 1)
lap[i, i] += face / (r[:-1] * h**2)
lap[i, i+1] -= face / (r[:-1] * h**2)
lap[i+1, i+1] += face / (r[1:] * h**2)
lap[i+1, i] -= face / (r[1:] * h**2)
assert np.isclose(np.min(np.linalg.eigvals(lap).real), zero**2, rtol=1e-3)
B_exchange = 2 * A_ex / Ms * (zero / (diameter/2))**2
net_mode = Bk - Ba + B_exchange
assert Bk - Ba < 0 < net_mode


def change(t):
    return 100 * (t / t_ref - 1)


# ---- output ----
print(f"gamma (free-electron g = {G_FREE:.4f}): {GAMMA:.3f} rad/(ns T)")
print(f"largest error of both measured coefficients: {worst:.1e}")
print(f"diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm")
print(f"Ms {Ms/1e3:.0f} kA/m, exchange stiffness {A_ex*1e12:.0f} pJ/m")
print(f"anisotropy field Bk {Bk*1e3:.0f} mT, opposing Ba {Ba*1e3:.0f} mT")
print(f"alpha {alpha0}, temperature {temperature:.0f} K")
print(f"start {np.degrees(start):.0f} deg, end {np.degrees(end):.0f} deg")
for name, th in (("start", start), ("end", end)):
    Bz = Bk*np.cos(th) - Ba
    f = GAMMA*abs(Bz)/(2*np.pi*(1 + alpha0**2))
    print(f"at {name}: Bz {Bz*1e3:.1f} mT, precession {f:.2f} GHz")
print(f"reversal integral: {numeric_integral:.4f} 1/T")
print(f"reversal time, closed form: {closed_time(alpha0):.4f} ns")
print(f"reversal time, Gilbert trajectory: {t_ref:.4f} ns")
print("alpha | 1/(1+a^2) | a/(1+a^2) | time (ns) | turns (sign = sense)")
for a, t, w in table:
    print(f"{a:5.2f} | {1/(1+a*a):.5f} | {a/(1+a*a):.5f} | {t:.4f} | {w:.3f}")
print(f"divisor omitted, alpha {alpha0}: time shorter by "
      f"{(t_ref - t_undiv)*1e3:.2f} ps ({-change(t_undiv):.4f} %)")
print(f"divisor omitted, alpha 1: time {t_undiv_one:.4f} ns")
print("Neglected effects at alpha 0.01 (change of reversal time):")
print(f"barrier / kT: {barrier:.1f}")
for label, th in (("10%", th_low), ("50%", th_mid), ("90%", th_high)):
    print(f"thermal start angle, {label} quantile: {np.degrees(th):.1f} deg"
          f" -> {closed_time(alpha0, th0=th):.2f} ns")
print(f"angle where energy drop equals kT: {np.degrees(noise_angle):.1f} deg")
for dB in (-0.010, 0.010):
    print(f"stray field {dB*1e3:+.0f} mT added to Ba: "
          f"{change(closed_time(alpha0, Ba_=Ba + dB)):+.1f} %")
print(f"g = 2.1: {change(closed_time(alpha0, gamma=gyro(2.1))):+.1f} %")
print(f"alpha 20% larger: {change(closed_time(1.2*alpha0)):+.1f} %")
print(f"exchange field of first non-uniform mode: {B_exchange*1e3:.0f} mT")
print(f"net field at start, uniform mode: {(Bk - Ba)*1e3:.0f} mT")
print(f"net field at start, non-uniform mode: {net_mode*1e3:.0f} mT")
print("OK")
```

It prints:

```
gamma (free-electron g = 2.0023): 176.086 rad/(ns T)
largest error of both measured coefficients: 3.3e-16
diameter 30 nm, thickness 1.5 nm
Ms 1000 kA/m, exchange stiffness 15 pJ/m
anisotropy field Bk 300 mT, opposing Ba 500 mT
alpha 0.01, temperature 300 K
start 10 deg, end 170 deg
at start: Bz -204.6 mT, precession 5.73 GHz
at end: Bz -795.4 mT, precession 22.29 GHz
reversal integral: 12.6802 1/T
reversal time, closed form: 7.2019 ns
reversal time, Gilbert trajectory: 7.2019 ns
alpha | 1/(1+a^2) | a/(1+a^2) | time (ns) | turns (sign = sense)
 0.01 | 0.99990 | 0.01000 | 7.2019 | -77.548
 0.10 | 0.99010 | 0.09901 | 0.7273 | -7.755
 0.50 | 0.80000 | 0.40000 | 0.1800 | -1.551
 0.80 | 0.60976 | 0.48780 | 0.1476 | -0.969
 1.00 | 0.50000 | 0.50000 | 0.1440 | -0.775
 1.25 | 0.39024 | 0.48780 | 0.1476 | -0.620
 2.00 | 0.20000 | 0.40000 | 0.1800 | -0.388
divisor omitted, alpha 0.01: time shorter by 0.72 ps (0.0100 %)
divisor omitted, alpha 1: time 0.0720 ns
Neglected effects at alpha 0.01 (change of reversal time):
barrier / kT: 38.4
thermal start angle, 10% quantile: 3.0 deg -> 10.58 ns
thermal start angle, 50% quantile: 7.8 deg -> 7.91 ns
thermal start angle, 90% quantile: 14.3 deg -> 6.22 ns
angle where energy drop equals kT: 11.3 deg
stray field -10 mT added to Ba: +3.4 %
stray field +10 mT added to Ba: -3.2 %
g = 2.1: -4.7 %
alpha 20% larger: -16.7 %
exchange field of first non-uniform mode: 452 mT
net field at start, uniform mode: -200 mT
net field at start, non-uniform mode: 252 mT
OK
```
